# Open-circuit voltage penalty for one-percent external luminescence efficiency: test program

```python
"""Open-circuit voltage penalty of a solar cell with imperfect luminescence.

Result under test: penalty = (kT/q) ln(1/eta), about 0.12 V for eta = 0.01, 300 K.
eta   : excess emitted photon flux / net total recombination flux, open circuit
J0    : equilibrium emission current (photon flux times elementary charge)
J_ph  : photogeneration current; all currents in mA/cm^2, energies in eV
Voltages are found from the current balance with full Bose-Einstein emission,
so the logarithmic formula is not used on the numerical side.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

TEMPERATURE = 300.0
KT = const.k * TEMPERATURE / const.e          # eV, numerically also volts
H_EV = const.h / const.e                      # eV s
# 0.1 converts A/m^2 to mA/cm^2
PREFACTOR = 0.1 * 2 * np.pi * const.e / (H_EV**3 * const.c**2)
GAP = 1.40
J_PH = 30.0
ETA = 0.01
NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)


class Absorber:
    """Absorptance rising linearly from 0 at low to 1 at high (step if equal)."""

    def __init__(self, low, high):
        self.low = low
        segments = [(high, high + 1.2)]
        if high > low:
            segments.insert(0, (low, high))
        energies, weights = [], []
        for start, stop in segments:
            half = 0.5 * (stop - start)
            energies.append(start + half * (NODES + 1))
            weights.append(half * WEIGHTS)
        self.energy = np.concatenate(energies)
        absorptance = np.ones_like(self.energy)
        if high > low:
            absorptance = np.clip((self.energy - low) / (high - low), 0, 1)
        self.weight = np.concatenate(weights) * absorptance
        self.j0 = self.emission(0.0)

    def emission(self, voltage):
        occupation = 1 / np.expm1((self.energy - voltage) / KT)
        return PREFACTOR * np.sum(self.weight * self.energy**2 * occupation)

    def excess(self, voltage):
        return self.emission(voltage) - self.j0


def open_circuit(absorber, j_ph, j_nr=0.0, ideality=1):
    """Solve generation = radiative + nonradiative; return voltage and eta."""
    def nonradiative(v):
        return j_nr * np.expm1(v / (ideality * KT))

    def mismatch(v):
        return np.log((absorber.excess(v) + nonradiative(v)) / j_ph)

    v_oc = brentq(mismatch, 1e-6, absorber.low - 0.01, xtol=1e-13)
    light = absorber.excess(v_oc)
    return v_oc, light / (light + nonradiative(v_oc))


def penalty_formula(eta):
    return KT * np.log(1 / eta)


step = Absorber(GAP, GAP)
ramp = Absorber(1.30, 1.50)

# Equilibrium emission: quadrature against the closed form for a step edge
j0_closed = (PREFACTOR * KT * (GAP**2 + 2 * GAP * KT + 2 * KT**2)
             * np.exp(-GAP / KT))
assert abs(step.j0 / j0_closed - 1) < 1e-8

# Radiative limits; 1e-5 V allows for the neglected Bose-Einstein correction
v_rad, _ = open_circuit(step, J_PH)
v_rad_ramp, _ = open_circuit(ramp, J_PH)
assert abs(v_rad - KT * np.log(1 + J_PH / j0_closed)) < 1e-5
assert abs(v_rad - v_rad_ramp) > 0.02         # the limit depends on the edge

# Penalty for several efficiencies and both edges, ideality-one leakage
solved = {}
for name, absorber, limit in (("step", step, v_rad), ("ramp", ramp, v_rad_ramp)):
    for eta in (0.5, 0.1, 0.012, 0.01, 0.008, 0.001):
        v_oc, _ = open_circuit(absorber, J_PH, (1 / eta - 1) * absorber.j0)
        solved[name, eta] = (v_oc, limit - v_oc)
        assert abs(limit - v_oc - penalty_formula(eta)) < 1e-5
v_actual, penalty = solved["step", ETA]
assert abs(penalty - 0.12) < 0.005

# Ideality-two leakage: the penalty follows eta at the actual open circuit
for j_nr in (1e-9, 1e-8, 1e-7, 1e-6):
    v_oc, eta_oc = open_circuit(step, J_PH, j_nr, 2)
    assert abs(v_rad - v_oc - penalty_formula(eta_oc)) < 1e-5

# Adjust that leakage to eta = 1 % at full light, then dim the light tenfold
log_j = brentq(lambda x: np.log(open_circuit(step, J_PH, np.exp(x), 2)[1] / ETA),
               -25, -5, xtol=1e-12)
j_nr2 = np.exp(log_j)
v_full2, eta_full2 = open_circuit(step, J_PH, j_nr2, 2)
v_dim2, eta_dim2 = open_circuit(step, J_PH / 10, j_nr2, 2)
v_rad_dim, _ = open_circuit(step, J_PH / 10)
assert abs(v_rad - v_full2 - penalty) < 1e-5
assert abs(v_rad_dim - v_dim2 - penalty_formula(eta_dim2)) < 1e-5
mixing_error = penalty_formula(eta_dim2) - (v_rad - v_full2)
assert mixing_error > 0.05                    # mixing light levels misleads

# Very weak light: the simple logarithm fails, the full expression holds
weak_ratio = 100.0
v_weak_rad, _ = open_circuit(step, weak_ratio * step.j0)
v_weak, _ = open_circuit(step, weak_ratio * step.j0, (1 / ETA - 1) * step.j0)
weak_penalty = v_weak_rad - v_weak
weak_full = KT * np.log((1 + weak_ratio) / (1 + ETA * weak_ratio))
assert abs(weak_penalty - weak_full) < 1e-8
assert abs(weak_penalty - penalty_formula(ETA)) > 0.01

print(f"temperature: {TEMPERATURE:.0f} K")
print(f"thermal voltage kT/q: {KT:.6f} V")
print(f"external luminescence efficiency eta: {ETA:.2f}")
print(f"ln(1/eta): {np.log(1 / ETA):.5f}")
print(f"penalty from formula: {penalty_formula(ETA):.5f} V")
print(f"penalty per decade of eta: {KT * np.log(10):.5f} V")
print("--- step absorber ---")
print(f"gap: {GAP:.2f} eV")
print(f"photogeneration current: {J_PH:.1f} mA/cm^2")
print(f"equilibrium emission current J0: {step.j0:.4e} mA/cm^2")
print(f"ratio eta*J_ph/J0: {ETA * J_PH / step.j0:.3e}")
print(f"radiative-limit voltage: {v_rad:.5f} V")
print(f"actual voltage at eta = 1 %: {v_actual:.5f} V")
print(f"penalty from current balance: {penalty:.5f} V")
print(f"penalty at eta = 0.8 %: {solved['step', 0.008][1]:.5f} V")
print(f"penalty at eta = 1.2 %: {solved['step', 0.012][1]:.5f} V")
print("--- ramped absorber, 1.30 to 1.50 eV ---")
print(f"radiative-limit voltage: {v_rad_ramp:.5f} V")
print(f"actual voltage at eta = 1 %: {solved['ramp', ETA][0]:.5f} V")
print(f"penalty from current balance: {solved['ramp', ETA][1]:.5f} V")
print("--- step absorber, ideality-two nonradiative current ---")
print(f"nonradiative prefactor: {j_nr2:.4e} mA/cm^2")
print(f"full light: eta = {100 * eta_full2:.4f} %")
print(f"full light: voltage = {v_full2:.5f} V")
print(f"full light: penalty = {v_rad - v_full2:.5f} V")
print(f"one tenth light: eta = {100 * eta_dim2:.4f} %")
print(f"one tenth light: radiative limit = {v_rad_dim:.5f} V")
print(f"one tenth light: voltage = {v_dim2:.5f} V")
print(f"one tenth light: penalty = {v_rad_dim - v_dim2:.5f} V")
print(f"error if dim-light eta is used at full light: {mixing_error:.5f} V")
print("--- very weak light, eta = 1 % ---")
print(f"J_ph/J0: {weak_ratio:.0f}")
print(f"penalty from current balance: {weak_penalty:.5f} V")
print(f"penalty from full expression: {weak_full:.5f} V")
print("every check passed")
```

Output:

```
temperature: 300 K
thermal voltage kT/q: 0.025852 V
external luminescence efficiency eta: 0.01
ln(1/eta): 4.60517
penalty from formula: 0.11905 V
penalty per decade of eta: 0.05953 V
--- step absorber ---
gap: 1.40 eV
photogeneration current: 30.0 mA/cm^2
equilibrium emission current J0: 2.5202e-18 mA/cm^2
ratio eta*J_ph/J0: 1.190e+17
radiative-limit voltage: 1.13551 V
actual voltage at eta = 1 %: 1.01645 V
penalty from current balance: 0.11905 V
penalty at eta = 0.8 %: 0.12482 V
penalty at eta = 1.2 %: 0.11434 V
--- ramped absorber, 1.30 to 1.50 eV ---
radiative-limit voltage: 1.09116 V
actual voltage at eta = 1 %: 0.97211 V
penalty from current balance: 0.11905 V
--- step absorber, ideality-two nonradiative current ---
nonradiative prefactor: 8.6082e-08 mA/cm^2
full light: eta = 1.0000 %
full light: voltage = 1.01645 V
full light: penalty = 0.11905 V
one tenth light: eta = 0.1018 %
one tenth light: radiative limit = 1.07598 V
one tenth light: voltage = 0.89787 V
one tenth light: penalty = 0.17811 V
error if dim-light eta is used at full light: 0.05906 V
--- very weak light, eta = 1 % ---
J_ph/J0: 100
penalty from current balance: 0.10139 V
penalty from full expression: 0.10139 V
every check passed
```
